# The Kleinman-Bylander force in plane waves and its cubic cost, part 2

The problem is to compute the force that the nonlocal part of a norm-conserving pseudopotential exerts on each atom, analytically and at a cost for all \(N\) atoms that grows no faster than \(N^3\). Hartree atomic units are used, and the cell has fixed shape and volume \(\Omega\).

For each angular momentum \(l\), the radial function \(\delta V_l\) is the deviation from a common local potential, and \(\phi_{lm}\) is a reference function of the isolated pseudo-atom. The Kleinman-Bylander (KB) construction defines

\[
\beta_{lm}=\delta V_l\,\phi_{lm},\qquad
D_l=\frac{1}{\langle\phi_{lm}|\delta V_l|\phi_{lm}\rangle},\qquad
\hat V=\sum_{lm}|\beta_{lm}\rangle D_l\langle\beta_{lm}| .
\]

The index \(i\) stands for \(lm\), \(\mathbf R_I\) is the position of atom \(I\), and \(\mathbf T\) is a lattice vector. The form factor is \(\tilde\beta_i(\mathbf q)=\int d^3s\,e^{-i\mathbf q\cdot\mathbf s}\beta_i(\mathbf s)\). Band \(n\) at wave vector \(\mathbf k\) has normalized coefficients \(c_{n\mathbf k}(\mathbf G)\) on the plane waves \(\mathbf q=\mathbf k+\mathbf G\) with \(\tfrac12 q^2\le E_{\rm cut}\). The overlap of the band with a projector is \(b_{Ii,n\mathbf k}\). With occupations \(f_{n\mathbf k}\) that include spin and \(k\)-point weights \(w_{\mathbf k}\) that sum to one, the nonlocal energy per cell is

\[
E_{\rm NL}=\sum_{\mathbf k}w_{\mathbf k}\sum_n f_{n\mathbf k}\sum_{I,i}D_i\,|b_{Ii,n\mathbf k}|^2 .
\]

The nonlocal force \(\mathbf F_I^{\rm NL}\) is minus the derivative of \(E_{\rm NL}\) with respect to \(\mathbf R_I\) at frozen coefficients. The response of the orbitals cancels in the total energy, but in general not in \(E_{\rm NL}\) alone. For independent electrons the total forces sum to zero over the atoms, while the nonlocal forces by themselves need not.

Weighting with \(i\mathbf G\) in place of \(i(\mathbf k+\mathbf G)\) changes the derivative overlap but not the force, because

\[
b^*\Big(\frac{\partial b}{\partial\mathbf R_I}-i\mathbf k\,b\Big)
=b^*\frac{\partial b}{\partial\mathbf R_I}-i\mathbf k\,|b|^2
\]

and the extra term is imaginary.

## A two-atom model and the operation count

The first half used these symbols. The wave vectors are \(\mathbf q=\mathbf k+\mathbf G\), the plane-wave coefficients of a band are \(c(\mathbf G)\), and its occupation is \(f\). Projector \(i\) on atom \(I\) has the strength \(D_i\) and the plane-wave elements \(B_{Ii}(\mathbf q)=\Omega^{-1/2}e^{i\mathbf q\cdot\mathbf R_I}\tilde\beta_i^*(\mathbf q)\). For one \(k\) point of weight one the results are

\[
b=\sum_{\mathbf G}Bc,\qquad
\frac{\partial b}{\partial\mathbf R_I}=\sum_{\mathbf G}i\mathbf q\,Bc,\qquad
\mathbf F_I^{\rm NL}=-2\sum_n f_n\sum_i D_i\,{\rm Re}\Big[b^*\frac{\partial b}{\partial\mathbf R_I}\Big].
\]

A model with round parameters shows the sizes of the terms. Two atoms sit in a cube of edge 6 bohr, atom 1 at the origin and atom 2 at \((2.4,1.8,1.2)\) bohr. Their local potentials are Gaussian wells of width 1 bohr, with depths of 2 and 3 hartree. Four independent electrons fill two bands at the single point \(\mathbf k=(0.10,0.15,0.20)\) bohr\(^{-1}\). There is no repulsion between the atoms, so all forces quoted are electronic.

The reference functions have width \(a\) and the potentials \(\delta V_l\) have width \(d\):

\[
\phi_s=(\pi a^2)^{-3/4}e^{-r^2/2a^2},\qquad
\phi_{p\alpha}=\frac{\sqrt2\,r_\alpha}{a}\,\phi_s,\qquad
\delta V_l=A_l\,e^{-r^2/2d^2},
\]

with \(\alpha=x,y,z\). Both functions are normalized, because \(\int e^{-r^2/a^2}d^3r=(\pi a^2)^{3/2}\) and the mean of \(r_\alpha^2\) in the density \(\phi_s^2\) is \(a^2/2\). For the strengths one needs the same integrals with the exponent \(\gamma=1/a^2+1/2d^2\):

\[
\frac1{D_s}=A_s\frac{(\pi/\gamma)^{3/2}}{(\pi a^2)^{3/2}}=A_s\Big(1+\frac{a^2}{2d^2}\Big)^{-3/2},
\]
\[
\frac1{D_p}=A_p\,\frac{2}{a^2}\,\frac{1}{2\gamma}\,\frac{(\pi/\gamma)^{3/2}}{(\pi a^2)^{3/2}}
=A_p\Big(1+\frac{a^2}{2d^2}\Big)^{-5/2}.
\]

Here \(a=d=1\) bohr, \(A_s=-1\) and \(A_p=+1\) hartree. Hence \(D_s=-1.5^{3/2}=-1.8371\) and \(D_p=1.5^{5/2}=2.7557\) hartree\(^{-1}\). The \(s\) channel is attractive and the \(p\) channel repulsive.

The projectors are Gaussians too, with \(1/\sigma^2=1/a^2+1/d^2\). The transform of \(e^{-r^2/2\sigma^2}\) is \((2\pi\sigma^2)^{3/2}e^{-\sigma^2q^2/2}\), and a factor \(r_\alpha\) in real space acts as \(i\,\partial/\partial q_\alpha\) on the transform. Therefore

\[
\tilde\beta_s=A_s\frac{(2\pi\sigma^2)^{3/2}}{(\pi a^2)^{3/4}}\,e^{-\sigma^2q^2/2},\qquad
\tilde\beta_{p\alpha}=-i\sigma^2q_\alpha\,\frac{\sqrt2}{a}\,\frac{A_p}{A_s}\,\tilde\beta_s .
\]

At a cutoff of 6 hartree there are 153 plane waves. The two occupied levels lie at \(-1.516\) and \(-0.940\) hartree, and the next level lies 1.011 hartree above the second. The nonlocal energy is \(-2.263\) hartree. All numbers quoted belong to this small basis and are not converged in the cutoff. At 14 hartree and above, the nonlocal \(x\) force changes from \(-0.0041\) to \(-0.0046\) hartree/bohr on atom 2 and from 0.0509 to 0.0521 on atom 1. The magnitude of the total changes from 0.1829 to 0.1837, and the relaxed slope discussed below changes from \(+0.0087\) to \(+0.0094\). The signs and the comparisons drawn from them stay the same.

Consider the \(x\) force on atom 2. In the \(s\) channel the real parts of \(b^*\partial b/\partial x\) are \(-0.005026\) for band 1 and \(+0.002885\) for band 2, in hartree\(^2\)/bohr. With \(f=2\) the contribution is

\[
-2\cdot2\cdot(-1.8371)\,(-0.005026+0.002885)=-0.01573\ \text{hartree/bohr}.
\]

In the \(p_x\) channel the two values are \(+0.001887\) and \(-0.002193\), which gives

\[
-2\cdot2\cdot2.7557\,(0.001887-0.002193)=+0.0034\ \text{hartree/bohr}.
\]

The \(p_y\) and \(p_z\) channels give \(+0.0056\) and \(+0.0027\). The sum is

\[
F^{\rm NL}_{2x}=-0.01573+0.00337+0.00561+0.00270=-0.0041\ \text{hartree/bohr},
\]

where three repulsive contributions cancel most of the attractive one. The whole vector is \((-0.0041,-0.0046,-0.0021)\) hartree/bohr, or \((-0.209,-0.236,-0.110)\) eV/Å.

The \(p_x\) overlap of band 1 is very small, \(|b|^2=0.000040\) hartree\(^2\), against 0.315 in the \(s\) channel. Its product with the derivative is nevertheless of the same order. Dividing \(|b^*\partial b/\partial x|\) by \(|b|\) explains this:

\[
\Big|\frac{\partial b_{p_x}}{\partial x}\Big|\approx\frac{0.00189}{\sqrt{0.000040}}\approx0.30,\qquad
\Big|\frac{\partial b_s}{\partial x}\Big|\approx\frac{0.00504}{\sqrt{0.315}}\approx0.009
\ \text{hartree/bohr}.
\]

The small overlap has a large slope, and the large overlap has a small one. If an orbital were even about some point, its \(s\) overlap would be an even function of the atom's displacement from that point and its \(p\) overlap an odd one. At the point itself the slope of the first and the value of the second would vanish, and neither channel would exert a force. A Bloch state can be exactly even only if \(e^{2i\mathbf k\cdot\mathbf T}=1\) for every lattice vector. A shift by \(\mathbf T\) multiplies it by \(e^{i\mathbf k\cdot\mathbf T}\), while evenness turns that shift into one by \(-\mathbf T\), with the factor \(e^{-i\mathbf k\cdot\mathbf T}\). The \(\mathbf k\) used here does not meet this condition, so band 1 can at most be nearly even in the region the projectors sample. Its small \(p\) overlaps and small \(s\) slope at atom 2 are consistent with that picture. The practical point rests on the numbers alone. With \(|b|^2=0.000554\) for \(p_x\) and 0.008357 for \(s\) in band 2, the \(p_x\) channel of atom 2 adds \(2\cdot2.7557\,(0.000040+0.000554)=0.0033\) hartree to the energy, against \(-2\cdot1.8371\,(0.3151+0.0084)=-1.19\) hartree from the \(s\) channel. Yet its \(x\) force of \(+0.0034\) hartree/bohr is about a fifth of the \(s\) force in size. A channel that adds little to the energy cannot be dropped from the force on that ground.

The role of \(\mathbf k\) can be followed on the same numbers. For band 1 in the \(s\) channel the imaginary part of \(b^*\partial b/\partial x\) is \(+0.00031\). Weighting with \(iG_x\) would lower it by \(k_x|b|^2=0.10\cdot0.3151=0.0315\) and leave the real part unchanged. Over all force components the two weightings agree within \(2\times10^{-16}\) hartree/bohr.

On atom 1 the nonlocal force is \((0.0509,0.0470,0.0313)\) hartree/bohr, far larger than on atom 2. The two vectors do not cancel. Their sum is \((0.0468,0.0424,0.0292)\) hartree/bohr. The local forces compensate it, and the components of the summed total force vanish to about \(10^{-15}\) hartree/bohr. On atom 2 the total is

\[
F_{2x}=F_{2x}^{\rm loc}+F_{2x}^{\rm NL}=-0.17881-0.00406=-0.18287\ \text{hartree/bohr},
\]

and its negative sign points to the side of atom 1. The whole vector, \((-0.1829,-0.1646,-0.1108)\) hartree/bohr, lies about 5 degrees off the line joining the two atoms. Finite differences of the rediagonalized total energy give the same value to the digits shown.

The relaxed slope of the nonlocal energy behaves differently. When atom 2 moves along \(x\) and the orbitals adjust, \(-dE_{\rm NL}/dx\) is \(+0.0087\) hartree/bohr, while the nonlocal force is \(-0.0041\). Even the sign differs. The response of the orbitals contributes the difference of 0.0128 hartree/bohr, and the response of the kinetic and local energies cancels it in the total. The numerical check tests these relations, and it tests the overlaps and the frozen-orbital force against direct integration in real space.

For the cost, let \(N_p\) be the number of projectors on all atoms, \(N_b\) the number of occupied bands and \(N_G\) the number of plane waves, at one \(k\) point. Collect the elements \(B_{Ii}(\mathbf q)\) in a matrix \(B\) with \(N_p\) rows and \(N_G\) columns, and the coefficients in a matrix \(C\) with \(N_G\) rows and \(N_b\) columns. The overlaps and their derivatives are the matrix products

\[
b=BC,\qquad \frac{\partial b}{\partial R_\alpha}=B\,(iq_\alpha C),\qquad \alpha=x,y,z,
\]

where \(q_\alpha\) multiplies the rows of \(C\), and each row of the result is differentiated with respect to the position of its own atom. The unit of the count is one complex multiplication.

Building \(B\) from phases and form factors takes one multiplication per element, \(N_pN_G\) in all. The product \(BC\) has \(N_pN_b\) elements, each a sum of \(N_G\) products, and so takes \(N_pN_bN_G\). Weighting the coefficients takes \(N_bN_G\) for each of three directions, and the derivative products take \(3N_pN_bN_G\). In the assembly, \(fD\) multiplies every \(b^*\) once, and the result multiplies three derivatives, which takes \(4N_pN_b\). Together,

\[
\mathcal N=4N_pN_bN_G+N_pN_G+3N_bN_G+4N_pN_b .
\]

The evaluation of the phases \(e^{i\mathbf q\cdot\mathbf R_I}\) is not included. There is one per atom and plane wave, so this work is quadratic. The leading term shows that the derivatives cost three times as much as the overlaps.

How this grows depends on \(N_G\). The vectors \(\mathbf k+\mathbf G\) form a lattice with one point per volume \((2\pi)^3/\Omega\), and those kept lie in a sphere of radius \(\sqrt{2E_{\rm cut}}\). For a large cell,

\[
N_G\approx\frac{4\pi}{3}(2E_{\rm cut})^{3/2}\,\frac{\Omega}{(2\pi)^3}
=\frac{\Omega\,(2E_{\rm cut})^{3/2}}{6\pi^2}.
\]

At a fixed cutoff and a fixed volume per atom, \(N_G\) is proportional to the number of atoms \(N\). So is \(N_p\), and so is \(N_b\) if the number of electrons per atom is fixed. The leading term is a product of three quantities proportional to \(N\), and the others are products of two:

\[
\mathcal N=\kappa N^3+O(N^2).
\]

The three factors have separate origins. Every atom brings projectors, each projector must be compared with every band, and each band extends over the whole cell and needs more plane waves as the cell grows. The force on a single atom involves a fixed number of projectors and costs \(N^2\). The third power comes from asking for all the forces.

Factorization matters for this result. If the double sum over \(\mathbf G\) and \(\mathbf G'\) were evaluated term by term for every projector and band, it would take of the order of \(N_pN_bN_G^2\) operations, which grows as \(N^4\). Summing over \(\mathbf G\) first, once for \(b\) and once for each component of its derivative, avoids the second factor \(N_G\).

In the small model \(N_p=8\), \(N_b=2\) and \(N_G=153\), so that

\[
\mathcal N=9792+1224+918+64=11998 .
\]

The cubic term makes up 82 per cent. The program runs the force routine with numbers that record their own multiplications, in supercells of the model, and finds the following.

| Cells | \(N_G\) | Multiplications | Growth |
|---|---|---|---|
| 1 | 153 | 11,998 | |
| 2 | 305 | 86,876 | 7.24 |
| 4 | 609 | 658,744 | 7.58 |
| 8 | 1210 | 5,095,776 | 7.74 |

Doubling the system would multiply a pure cubic by 8. The measured factors lie below 8 mainly because the quadratic terms still count. A smaller part comes from \(N_G\), which does not double exactly: in the last step it grows by \(1210/609=1.987\), which alone lowers the factor to 7.95. Relative to the leading term the rest is

\[
\frac{\mathcal N}{4N_pN_bN_G}-1=\frac{1}{4N_b}+\frac{3}{4N_p}+\frac1{N_G},
\]

which falls from 22.5 per cent in one cell to 2.8 per cent in eight. The volume estimate gives 151.63 plane waves per cell and thus a cubic coefficient of \(4\cdot8\cdot2\cdot151.63=9704\) per cell cubed. The count for eight cells, divided by \(8^3\), is 9953. This is 2.6 per cent above the estimate: the lower terms add 2.8 per cent, and the actual \(N_G\) is 0.2 per cent below its estimate.

The cubic law depends on the stated conditions. It refers to a fixed number of \(k\) points. If the cell is enlarged and the number of \(k\) points is reduced as \(1/N\), the cost summed over them grows as \(N^2\), until one point is left and the cubic growth sets in. If vacuum is added around a fixed set of atoms, \(N_p\) and \(N_b\) stay constant and the cost grows linearly with the volume. A higher cutoff at fixed size raises it as \(E_{\rm cut}^{3/2}\).

The law also refers to projection in reciprocal space. A projector of finite range can be integrated in real space over a number \(n_s\) of grid points that does not depend on the size of the cell. With the orbitals given on those points, the overlaps cost \(N_pN_bn_s\), which is quadratic. Whether this is cheaper at a given system size depends on the prefactor. The real-space check used 29,791 points per atom, a number chosen for accuracy and not for economy. With that grid the projection would cost less than the reciprocal sum once \(N_G\) exceeded \(n_s\), at about \(29791/151.63\approx196\) cells of the model. This comparison leaves out the work of bringing the orbitals onto the points. The check did that by a direct sum over plane waves, which takes \(n_sN_bN_G\) per atom and is again cubic for all atoms. The cubic step is avoided when the points belong to one grid common to all atoms, on which a fast Fourier transform supplies the orbitals with of the order of \(N_bN_G\log N_G\) operations. The total then grows as \(N^2\log N\), which is quadratic up to a logarithm. A coarser grid or a smaller integration region would move the crossing to smaller systems. How far one can go is limited by the integration error in the overlaps and hence in the forces.

## Table of computed values

```
cell edge 6.0 bohr; cutoff 6.0 Ha; k = [0.1  0.15 0.2 ] 1/bohr
atom positions (bohr): [0. 0. 0.] and [2.4 1.8 1.2]
well depths [2. 3.] Ha; well width 1.0 bohr
dV heights s, p: -1.0, 1.0 Ha; dV width 1.0 bohr
reference width 1.0 bohr; electrons per band 2
KB strengths D_s, D_p: -1.837117, 2.755676 1/Ha
plane waves 153; occupied bands 2; projectors 8
lowest three levels: -1.516380 -0.939522 +0.071795 Ha; gap 1.011318 Ha
nonlocal energy: -2.263151 Ha
atom 2, x direction: |b|^2 in Ha^2, b* db/dx in Ha^2/bohr
  band 1 s : |b|^2 0.315082, b*db -0.005026 +0.000309 i
  band 1 px: |b|^2 0.000040, b*db +0.001887 +0.000115 i
  band 1 py: |b|^2 0.000033, b*db -0.000026 +0.000001 i
  band 1 pz: |b|^2 0.000016, b*db -0.000012 +0.000000 i
  band 2 s : |b|^2 0.008357, b*db +0.002885 -0.000970 i
  band 2 px: |b|^2 0.000554, b*db -0.002193 -0.000746 i
  band 2 py: |b|^2 0.000505, b*db -0.000483 +0.000064 i
  band 2 pz: |b|^2 0.000257, b*db -0.000233 +0.000054 i
x force on atom 2 from s, px, py, pz: -0.015733 +0.003368 +0.005606 +0.002703 Ha/bohr
nonlocal force, atom 1: +0.050865 +0.047002 +0.031311 Ha/bohr
nonlocal force, atom 2: -0.004056 -0.004586 -0.002131 Ha/bohr
same, atom 2: -0.208560 -0.235833 -0.109570 eV/angstrom
frozen-orbital quadrature, atom 2: -0.004056 -0.004586 -0.002131 Ha/bohr
minus relaxed slope of E_NL, atom 2: +0.008705 +0.002217 +0.000152 Ha/bohr
local force, atom 2: -0.178815 -0.160045 -0.108672 Ha/bohr
total force, atom 2: -0.182870 -0.164631 -0.110803 Ha/bohr
total by finite difference, atom 2: -0.182870 -0.164631 -0.110803 Ha/bohr
sum of nonlocal forces: +0.046809 +0.042415 +0.029181 Ha/bohr
largest component of summed total force: 2.3e-15 Ha/bohr
force change, iG for i(k+G): 1.4e-16 Ha/bohr
largest overlap error against quadrature: 4.6e-14 Ha
displacement step 0.001 bohr; quadrature points per atom 29791
complex multiplications (count) for the forces on all atoms:
  cells 1: atoms 2, N_G 153, N_b 2, N_p 8, count 11998, cubic share 0.816
  cells 2: atoms 4, N_G 305, N_b 4, N_p 16, count 86876, cubic share 0.899, growth 7.241
  cells 4: atoms 8, N_G 609, N_b 8, N_p 32, count 658744, cubic share 0.947, growth 7.583
  cells 8: atoms 16, N_G 1210, N_b 16, N_p 64, count 5095776, cubic share 0.973, growth 7.736
plane waves per cell from the volume estimate: 151.63
cubic coefficient, predicted: 9704 per cell^3
count / cells^3 at 8 cells: 9953
```
